# Subbands and Spin Textures of a Hard-Wall Rashba Wire: a numerical check

```python
# Result under test: subbands and spin textures of a hard-wall Rashba wire.
# H = hbar^2 (kx^2+ky^2)/2m + alpha (sigma_x ky - sigma_y kx), 0 < y < W.
# Scaled symbols: u = y/W, kap = kx W, q = m alpha W/hbar^2,
# energies in hbar^2/(2 m W^2). Precession length L = pi hbar^2/(m alpha).
# eta = eigenvalue of sigma_y times reflection y -> W-y. In each eta sector
# the sine basis gives a real symmetric matrix; s_n is the sign of sigma_y.
# Two-mode gap: 16 alpha/(3W); k=0 energies: pi^2 n^2 - q^2.
import numpy as np
from scipy import constants as sc
from scipy.optimize import brentq, minimize_scalar

PI = np.pi
SX = np.array([[0, 1], [1, 0]], complex)
SY = np.array([[0, -1j], [1j, 0]])
SZ = np.diag([1.0, -1.0]).astype(complex)
I2 = np.eye(2)


def derivative_matrix(N):
    n = np.arange(1, N + 1, dtype=float)
    odd = (n[:, None] + n[None, :]) % 2 == 1
    den = np.where(odd, n[:, None]**2 - n[None, :]**2, 1.0)
    return np.where(odd, 4 * n[:, None] * n[None, :] / den, 0.0)


def solve_block(q, kap, eta, N=60):
    n = np.arange(1, N + 1)
    s = eta * np.where(n % 2 == 1, 1.0, -1.0)
    H = np.diag(PI**2 * n**2 + kap**2 - 2 * q * kap * s)
    H = H - 2 * q * s[:, None] * derivative_matrix(N)
    E, C = np.linalg.eigh(H)
    return E, C, s


def mean_sy(C, s, level):
    return float(np.sum(s * C[:, level]**2))


def texture(C, s, level, u):
    n = np.arange(1, len(s) + 1)
    phi = np.sqrt(2) * np.sin(PI * np.outer(u, n))
    up = phi[:, s > 0] @ C[s > 0, level]
    dn = phi[:, s < 0] @ C[s < 0, level]
    return up**2 - dn**2, 2 * up * dn


def slope_factor(q):
    return PI**2 * np.sin(q) / (q * (PI**2 - q**2))


def smallest_gap(q, N=60):
    # lowest two levels with eta = -1, for positive kap
    def gap(k):
        E = solve_block(q, k, -1, N)[0]
        return E[1] - E[0]
    kc = 3 * PI**2 / (4 * q)
    grid = np.linspace(0, 3 * kc, 121)
    i = int(np.argmin([gap(k) for k in grid]))
    assert 0 < i < len(grid) - 1
    r = minimize_scalar(gap, bounds=(grid[i - 1], grid[i + 1]),
                        method='bounded', options={'xatol': 1e-8})
    return r.x, r.fun


# Full Hamiltonian assembled from quadrature, with optional Dresselhaus term
NF = 30
x, w = np.polynomial.legendre.leggauss(150)
x, w = (x + 1) / 2, w / 2
nf = np.arange(1, NF + 1)
phi_q = np.sqrt(2) * np.sin(PI * np.outer(x, nf))
dphi_q = np.sqrt(2) * PI * nf * np.cos(PI * np.outer(x, nf))
D_quad = phi_q.T @ (w[:, None] * dphi_q)
T_quad = dphi_q.T @ (w[:, None] * dphi_q)
assert np.max(abs(D_quad - derivative_matrix(NF))) < 1e-9


def full_levels(q, kap, b=0.0):
    p = -1j * D_quad
    one = np.eye(NF)
    H = np.kron(T_quad + kap**2 * one, I2)
    H = H + 2 * q * (np.kron(p, SX) - kap * np.kron(one, SY))
    H = H + 2 * b * (kap * np.kron(one, SX) - np.kron(p, SY))
    return np.linalg.eigvalsh(H)


both = np.sort(np.concatenate([solve_block(1.7, 2.3, e, NF)[0]
                               for e in (1, -1)]))
assert np.max(abs(both - full_levels(1.7, 2.3))) < 1e-7


# Bulk waves matched to zero at both walls: no sine basis enters here
def bulk_waves(q, kap, eps):
    root = np.sqrt(q**2 + eps + 0j)
    ps, spinors = [], []
    for K in (-q + root, -q - root):
        p0 = np.sqrt(K**2 - kap**2 + 0j)
        for p in (p0, -p0):
            chi = np.array([p + 1j * kap, K])
            ps.append(p)
            spinors.append(chi / np.linalg.norm(chi))
    ps, X = np.array(ps), np.array(spinors).T
    return ps, X, np.vstack([X, X * np.exp(1j * ps)])


def matched_energy(q, kap, guess):
    def mismatch(d):
        M = bulk_waves(q, kap, guess + d)[2]
        return np.linalg.svd(M, compute_uv=False)[-1]
    r = minimize_scalar(mismatch, bounds=(-0.01, 0.01), method='bounded',
                        options={'xatol': 1e-11})
    assert r.fun < 1e-6
    return guess + r.x


qt, kt = 3.0, 2.0
match_error = 0.0
for eta in (1, -1):
    E = solve_block(qt, kt, eta, 160)[0]
    for j in (0, 1):
        match_error = max(match_error, abs(E[j] - matched_energy(qt, kt, E[j])))
assert match_error < 1e-4

E, C, s = solve_block(qt, kt, 1, 160)
e_ref = matched_energy(qt, kt, E[0])
errs = [solve_block(qt, kt, 1, N)[0][0] - e_ref for N in (40, 80)]
assert 7.0 < errs[0] / errs[1] < 9.0

# Finite-k spin texture from the matched waves
ps, X, M = bulk_waves(qt, kt, e_ref)
v = np.linalg.svd(M)[2][-1].conj()
u = np.linspace(0.05, 0.95, 37)
psi = (X * v) @ np.exp(1j * np.outer(ps, u))
dens = np.sum(abs(psi)**2, axis=0)
sx, sy, sz = [np.einsum('iu,ij,ju->u', psi.conj(), A, psi).real / dens
              for A in (SX, SY, SZ)]
ty, tz = texture(C, s, 0, u)
tn = np.hypot(ty, tz)
assert np.max(abs(sx)) < 1e-5
assert np.max(abs(sy - ty / tn)) < 3e-3
assert np.max(abs(sz - tz / tn)) < 3e-3

# Exact k=0 energies, texture, slope and convergence law
E, C, s = solve_block(qt, 0.0, 1, 160)
assert np.max(abs(E[:3] - (PI**2 * np.arange(1, 4)**2 - qt**2))) < 1e-3
ty, tz = texture(C, s, 0, u)
assert np.max(abs(np.arctan2(tz, ty) - 2 * qt * (u - 0.5))) < 3e-3
assert abs(mean_sy(C, s, 0) - slope_factor(qt)) < 1e-4
h = 1e-3
slope = (solve_block(qt, h, 1, 160)[0][0]
         - solve_block(qt, -h, 1, 160)[0][0]) / (2 * h)
assert abs(slope + 2 * qt * slope_factor(qt)) < 1e-3
err = solve_block(2.0, 0.0, 1, 160)[0][0] - (PI**2 - 4.0)
law = 32 * 4.0 / (3 * PI**2 * 160.5**3)
assert abs(err / law - 1) < 0.05

# Two-mode gap: the relative error must fall as q^2, and spin must reverse
dev = [1 - smallest_gap(q)[1] / (32 * q / 3) for q in (0.4, 0.2)]
assert abs(dev[1]) < 0.01 and 3.5 < dev[0] / dev[1] < 4.5
km = smallest_gap(0.2)[0]
flip = []
for factor in (0.5, 1.5):
    _, C, s = solve_block(0.2, factor * km, -1)
    flip.append(mean_sy(C, s, 0))
assert flip[0] < -0.9 and flip[1] > 0.9

# Worked example: rough typical InAs-well values, energies in meV, lengths nm
mass, alpha = 0.03, 20.0
h2m = sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e21
kso = alpha / (2 * h2m)
L = PI / kso
print(f"mass {mass} m_e; alpha {alpha} meV nm; hbar^2/2m {h2m:.1f} meV nm^2")
print(f"k_so {kso:.6f} 1/nm; full-turn precession length L {L:.1f} nm")
print(f"wave-matching max energy difference {match_error:.2e} (scaled)")
print(f"two-mode gap relative error: q=0.4 {dev[0]:.3e}, q=0.2 {dev[1]:.3e}")
print(f"q=0.2 lower-partner <sigma_y>: before {flip[0]:.4f}, after {flip[1]:.4f}")
results = {}
for W in (100.0, 200.0, 400.0):
    q, unit = kso * W, h2m / W**2
    k, g = smallest_gap(q)
    E, C, s = solve_block(q, k, -1)
    pol = [mean_sy(C, s, j) for j in (0, 1)]
    assert abs(pol[0] - pol[1]) < 1e-4
    results[W] = (k, g * unit, np.mean(E[:2]) * unit)
    print(f"W {W:.0f} nm: W/L {W/L:.4f}, q {q:.4f}, "
          f"k=0 spacing {3*PI**2*unit:.4f} meV")
    print(f"  two-mode: k_c {3*PI**2/(4*q*W):.5f} 1/nm, "
          f"coupling {8*alpha/(3*W):.4f} meV, gap {16*alpha/(3*W):.4f} meV")
    print(f"  full: k {k/W:.5f} 1/nm, gap {g*unit:.4f} meV, "
          f"gap/(k=0 spacing) {g/(3*PI**2):.4f}")
    print(f"  full/two-mode gap {g/(32*q/3):.4f}; "
          f"<sigma_y> of both partners {pol[0]:.4f}, {pol[1]:.4f}")
    for kk in (0.0, 0.01, 0.05):
        _, C, s = solve_block(q, kk * W, 1)
        a, b = texture(C, s, 0, np.array([0.75]))
        angle = np.degrees(np.arctan2(b[0], a[0]))
        print(f"  lowest branch k {kk:.2f} 1/nm: <sigma_y> "
              f"{mean_sy(C, s, 0):.4f}, angle at 3W/4 {angle:.2f} deg")

W = 200.0
q, unit = kso * W, h2m / W**2
for eta in (1, -1):
    E = solve_block(q, 0.03 * W, eta)[0][:3] * unit
    print(f"W 200 nm, k 0.03 1/nm, eta {eta:+d}: levels "
          + ", ".join(f"{e:.4f}" for e in E) + " meV")
q4, unit4 = kso * 400, h2m / 400**2
for N in (10, 20, 40, 80):
    err = (solve_block(q4, 0, 1, N)[0][0] - PI**2 + q4**2) * unit4 * 1000
    print(f"W 400 nm, k=0, N {N}: first-level error {err:.5f} micro-eV")

# Protected crossing, then Dresselhaus coupling with crystal axes along x,y
gamma, thickness = 27.0, 15.0
beta = gamma * (PI / thickness)**2
b = beta / alpha * q


def sector_difference(k):
    return solve_block(q, k, 1, NF)[0][1] - solve_block(q, k, -1, NF)[0][1]


k0 = brentq(sector_difference, PI**2 / (2 * q), 6 * PI**2 / (2 * q),
            xtol=1e-12)
Ef = full_levels(q, k0)
assert Ef[3] - Ef[2] < 1e-6


def dressed_gap(k, j):
    E = full_levels(q, k, b)
    return E[j + 1] - E[j]


r = minimize_scalar(lambda k: dressed_gap(k, 2),
                    bounds=(0.9 * k0, 1.1 * k0), method='bounded')
assert r.fun > 1e-2
ka, ga, _ = results[W]
ra = minimize_scalar(lambda k: dressed_gap(k, 1),
                     bounds=(0.8 * ka, 1.2 * ka), method='bounded')
print(f"Dresselhaus: gamma {gamma} meV nm^3, well {thickness} nm, "
      f"beta {beta:.3f} meV nm, beta/alpha {beta/alpha:.4f}")
print(f"W 200 nm protected crossing: k {k0/W:.5f} 1/nm; "
      f"Dresselhaus gap {r.fun*unit:.4f} meV")
print(f"W 200 nm main gap with Dresselhaus {ra.fun*unit:.4f} meV "
      f"(without {ga:.4f} meV)")
kbig = results[100.0][0] / 100
print(f"cubic Dresselhaus/alpha scale at W 100 nm: {gamma*kbig**2/alpha:.4f}")

# Other neglected scales; material inputs are rough
barrier, bandgap, eps_r, temperature, mobility = 200.0, 400.0, 15.0, 0.3, 1e5
print(f"rough inputs: barrier {barrier} meV, bandgap {bandgap} meV, "
      f"eps_r {eps_r}, T {temperature} K, mobility {mobility:.0f} cm2/Vs")
for W in (100.0, 400.0):
    Z2 = barrier * W**2 / h2m
    z1 = brentq(lambda z: z*np.sin(z/2)-np.sqrt(Z2-z*z)*np.cos(z/2), 0, PI)
    z2 = brentq(lambda z: z*np.cos(z/2)+np.sqrt(Z2-z*z)*np.sin(z/2), PI, 2*PI)
    change = (z2**2 - z1**2) / (3 * PI**2) - 1
    coul = sc.e / (4 * PI * sc.epsilon_0 * eps_r * W * 1e-9) * 1000
    print(f"W {W:.0f} nm: finite-wall spacing change {100*change:.2f} %, "
          f"unscreened Coulomb scale {coul:.4f} meV")
energy = results[100.0][2]
print(f"W 100 nm anticrossing energy {energy:.3f} meV; "
      f"nonparabolic mass change 2E/Eg {100*2*energy/bandgap:.2f} %")
thermal = 3.5 * sc.k * temperature / sc.e * 1000
tau = mass * sc.m_e * mobility * 1e-4 / sc.e
broadening = sc.hbar / tau / sc.e * 1000
print(f"thermal width 3.5 kT {thermal:.4f} meV; transport time "
      f"{tau*1e12:.3f} ps; hbar/tau {broadening:.4f} meV")
print("success")
```

It prints:

```
mass 0.03 m_e; alpha 20.0 meV nm; hbar^2/2m 1270.0 meV nm^2
k_so 0.007874 1/nm; full-turn precession length L 399.0 nm
wave-matching max energy difference 1.10e-05 (scaled)
two-mode gap relative error: q=0.4 2.125e-03, q=0.2 5.295e-04
q=0.2 lower-partner <sigma_y>: before -0.9897, after 0.9889
W 100 nm: W/L 0.2506, q 0.7874, k=0 spacing 3.7603 meV
  two-mode: k_c 0.09401 1/nm, coupling 0.5333 meV, gap 1.0667 meV
  full: k 0.09160 1/nm, gap 1.0578 meV, gap/(k=0 spacing) 0.2813
  full/two-mode gap 0.9917; <sigma_y> of both partners -0.0093, -0.0093
  lowest branch k 0.00 1/nm: <sigma_y> 0.9601, angle at 3W/4 22.56 deg
  lowest branch k 0.01 1/nm: <sigma_y> 0.9672, angle at 3W/4 20.41 deg
  lowest branch k 0.05 1/nm: <sigma_y> 0.9826, angle at 3W/4 14.70 deg
W 200 nm: W/L 0.5013, q 1.5748, k=0 spacing 0.9401 meV
  two-mode: k_c 0.02350 1/nm, coupling 0.2667 meV, gap 0.5333 meV
  full: k 0.02095 1/nm, gap 0.5145 meV, gap/(k=0 spacing) 0.5473
  full/two-mode gap 0.9648; <sigma_y> of both partners -0.0393, -0.0393
  lowest branch k 0.00 1/nm: <sigma_y> 0.8481, angle at 3W/4 45.12 deg
  lowest branch k 0.01 1/nm: <sigma_y> 0.9201, angle at 3W/4 32.23 deg
  lowest branch k 0.05 1/nm: <sigma_y> 0.9826, angle at 3W/4 14.34 deg
W 400 nm: W/L 1.0026, q 3.1496, k=0 spacing 0.2350 meV
  two-mode: k_c 0.00588 1/nm, coupling 0.1333 meV, gap 0.2667 meV
  full: k 0.00267 1/nm, gap 0.2208 meV, gap/(k=0 spacing) 0.9394
  full/two-mode gap 0.8279; <sigma_y> of both partners -0.1878, -0.1878
  lowest branch k 0.00 1/nm: <sigma_y> 0.4981, angle at 3W/4 90.23 deg
  lowest branch k 0.01 1/nm: <sigma_y> 0.9010, angle at 3W/4 36.61 deg
  lowest branch k 0.05 1/nm: <sigma_y> 0.9919, angle at 3W/4 9.05 deg
W 200 nm, k 0.03 1/nm, eta +1: levels 0.8201, 2.6429, 3.5886 meV
W 200 nm, k 0.03 1/nm, eta -1: levels 1.5676, 2.1889, 4.2416 meV
W 400 nm, k=0, N 10: first-level error 0.08575 micro-eV
W 400 nm, k=0, N 20: first-level error 0.01066 micro-eV
W 400 nm, k=0, N 40: first-level error 0.00133 micro-eV
W 400 nm, k=0, N 80: first-level error 0.00017 micro-eV
Dresselhaus: gamma 27.0 meV nm^3, well 15.0 nm, beta 1.184 meV nm, beta/alpha 0.0592
W 200 nm protected crossing: k 0.05250 1/nm; Dresselhaus gap 0.0476 meV
W 200 nm main gap with Dresselhaus 0.5110 meV (without 0.5145 meV)
cubic Dresselhaus/alpha scale at W 100 nm: 0.0113
rough inputs: barrier 200.0 meV, bandgap 400.0 meV, eps_r 15.0, T 0.3 K, mobility 100000 cm2/Vs
W 100 nm: finite-wall spacing change -9.41 %, unscreened Coulomb scale 0.9600 meV
W 400 nm: finite-wall spacing change -2.47 %, unscreened Coulomb scale 0.2400 meV
W 100 nm anticrossing energy 13.737 meV; nonparabolic mass change 2E/Eg 6.87 %
thermal width 3.5 kT 0.0905 meV; transport time 1.706 ps; hbar/tau 0.3859 meV
success
```
